# Does a negative silicon-29 hyperfine constant mean negative spin density?: test program

```python
"""
Result under test: the contact hyperfine constant of a nucleus is
    h*A_iso = (2/3)*mu0*g_e*mu_B*g_n*mu_N*rho_s(0)      (S = 1/2),
so for silicon-29 (g_n < 0) a NEGATIVE A_iso means POSITIVE spin density.
Symbols: rho_s = spin-up minus spin-down electron density (M_S = +1/2),
g_e > 0 (electron moment = -g_e*mu_B*S), nuclear moment = g_n*mu_N*I,
A_par, A_perp = hyperfine constants along and across the dangling bond.
Frequencies are in MHz, densities in 1/bohr^3.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft

h, kB, mu0 = const.h, const.k, const.mu_0
muB = const.physical_constants["Bohr magneton"][0]
muN = const.physical_constants["nuclear magneton"][0]
a0 = const.physical_constants["Bohr radius"][0]
g_e = abs(const.physical_constants["electron g factor"][0])
g_H = const.physical_constants["proton g factor"][0]
g_Si = -1.1106          # input: nuclear g factor of silicon-29


def contact_MHz(g_n, density):
    return 2/3*mu0*g_e*muB*g_n*muN*density/a0**3/h/1e6


def uncontracted(symbol, tighter=False):
    pairs = set()
    for shell in gto.basis.load("cc-pvdz", symbol):
        for row in shell[1:]:
            pairs.add((shell[0], row[0]))
    if tighter:
        pairs.add((0, 3*max(e for l, e in pairs if l == 0)))
    return [[l, [e, 1.0]] for l, e in sorted(pairs)]


def spin_matrix(mf):
    dm = np.asarray(mf.make_rdm1())
    return dm[0] - dm[1]


def density_at(mol, D, atom):
    ao = mol.eval_gto("GTOval_sph", mol.atom_coord(atom).reshape(1, 3))[0]
    return float(ao @ D @ ao)


# ---------- dangling-bond cluster Si(SiH3)3 ----------
bond_SiSi, bond_SiH = 2.35, 1.48      # angstrom
d = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/np.sqrt(3)
atoms = [["Si1", (0.0, 0.0, 0.0)]]
for k in (1, 2, 3):
    atoms.append(["Si", tuple(bond_SiSi*d[k])])
for k in (1, 2, 3):
    for j in range(4):
        if j != k:
            atoms.append(["H", tuple(bond_SiSi*d[k] - bond_SiH*d[j])])
cluster = gto.M(atom=atoms, spin=1, verbose=0, max_memory=3000,
                basis={"Si1": uncontracted("Si"), "Si": "6-31g",
                       "H": "6-31g"})
mf = scf.UHF(cluster)
mf.conv_tol = 1e-9
mf.max_cycle = 100
mf.kernel()
assert mf.converged
D = spin_matrix(mf)
rho_center = density_at(cluster, D, 0)
rho_neighbor = density_at(cluster, D, 1)
A_iso = contact_MHz(g_Si, rho_center)
A_neighbor = contact_MHz(g_Si, rho_neighbor)
DS = np.einsum("ij,ji->i", D, cluster.intor("int1e_ovlp"))
slices = cluster.aoslice_by_atom()
pop = [DS[s[2]:s[3]].sum() for s in slices]

# Second derivatives of 1/r, averaged over the spin density
nao = cluster.nao
with cluster.with_rinv_origin(cluster.atom_coord(0)):
    w = (cluster.intor("int1e_ipiprinv").reshape(3, 3, nao, nao)
         + cluster.intor("int1e_iprinvip").reshape(3, 3, nao, nao))
w = w + w.transpose(0, 1, 3, 2)
second = np.einsum("abij,ij->ab", w, D)
rho_laplace = -np.trace(second)/(4*np.pi)
assert abs(rho_laplace - rho_center) < 1e-5*abs(rho_center)
dipolar = second - np.eye(3)*np.trace(second)/3
axis = d[0]
dip_scale = mu0/(4*np.pi)*g_e*muB*g_Si*muN/a0**3/h/1e6
T_par = dip_scale*float(axis @ dipolar @ axis)
A_par = A_iso + T_par
A_perp = A_iso - T_par/2

# Biot-Savart field of the spin currents, by quadrature round the nucleus
e1 = np.array([1, -1, 0])/np.sqrt(2)
e2 = np.cross(axis, e1)
t, wt = np.polynomial.legendre.leggauss(100)
t, wt = (t + 1)/2, wt/2
R_max = 14.0
r, wr = R_max*t**3, 3*R_max*t**2*wt
c, wc = np.polynomial.legendre.leggauss(20)
phi = 2*np.pi*(np.arange(18) + 0.5)/18
rr, cc, pp = np.meshgrid(r, c, phi, indexing="ij")
weight = (wr*r**2)[:, None, None]*wc[None, :, None]*(2*np.pi/18)
weight = np.broadcast_to(weight, rr.shape).ravel()
ss = np.sqrt(1 - cc**2)
points = ((rr*ss*np.cos(pp)).ravel()[:, None]*e1
          + (rr*ss*np.sin(pp)).ravel()[:, None]*e2
          + (rr*cc).ravel()[:, None]*axis)
field_integral = 0.0
for part in np.array_split(np.arange(len(points)), 6):
    x = points[part]
    ao = cluster.eval_gto("GTOval_sph_deriv1", x)
    half = ao[0] @ D
    grad = np.stack([2*np.sum(half*ao[i], axis=1) for i in (1, 2, 3)], axis=1)
    current = np.cross(grad, axis)
    dist = np.linalg.norm(x, axis=1)
    kernel = np.cross(current, -x) @ axis/dist**3
    field_integral += np.sum(weight[part]*kernel)
B_nucleus = mu0/(4*np.pi)*(-g_e*muB/2)*field_integral/a0**3
energy = -(g_Si*muN/2)*B_nucleus          # S = +1/2, I = +1/2 along axis
A_par_biot = 4*energy/h/1e6
assert abs(A_par_biot - A_par) < 0.02*abs(A_par)   # angular grid error
assert rho_center > 0 and A_iso < 0 and A_par_biot < 0

# ---------- silyl radical: method and basis effects, proton contrast ----------
silyl_atoms = [["Si", (0.0, 0.0, 0.0)]]
silyl_atoms += [["H", tuple(bond_SiH*d[k])] for k in (1, 2, 3)]


def silyl(method, tighter=False):
    mol = gto.M(atom=silyl_atoms, spin=1, verbose=0,
                basis={"Si": uncontracted("Si", tighter),
                       "H": uncontracted("H")})
    if method == "UHF":
        calc = scf.UHF(mol)
    else:
        calc = dft.UKS(mol)
        calc.xc = method
        calc.grids.level = 2
    calc.max_cycle = 100
    calc.kernel()
    assert calc.converged
    S = spin_matrix(calc)
    return density_at(mol, S, 0), density_at(mol, S, 1)


si_hf, h_hf = silyl("UHF")
si_tight, _ = silyl("UHF", tighter=True)
si_dft, h_dft = silyl("pbe0")

# ---------- magnetic resonance of the computed centre ----------
B0, temperature = 3.4, 1.5
nu_e = g_e*muB*B0/h/1e6
nu_n = g_Si*muN*B0/h/1e6
sx = np.array([[0, 1], [1, 0]], complex)/2
sy = np.array([[0, -1j], [1j, 0]])/2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
Sx, Sy, Sz = (np.kron(m, one) for m in (sx, sy, sz))
Ix, Iy, Iz = (np.kron(one, m) for m in (sx, sy, sz))


def resonance(a_par, a_perp, larmor):
    H = (nu_e*Sz - larmor*Iz + a_par*Sz @ Iz
         + a_perp*(Sx @ Ix + Sy @ Iy))
    E, V = np.linalg.eigh(H)
    p = np.exp(-h*1e6*(E - E[0])/(kB*temperature))
    p /= p.sum()
    rf_moment = V.conj().T @ (nu_e*Sx - larmor*Ix) @ V
    rf = np.array([E[1] - E[0], E[3] - E[2]])
    power = np.array([rf[0]*(p[0] - p[1])*abs(rf_moment[0, 1])**2,
                      rf[1]*(p[2] - p[3])*abs(rf_moment[2, 3])**2])
    mw_moment = abs(V.conj().T @ Sx @ V)**2
    lines = sorted(((mw_moment[i, j], E[j] - E[i])
                    for i in (0, 1) for j in (2, 3)), reverse=True)
    epr = np.sort([lines[0][1], lines[1][1]])
    return rf, power, epr


rf, power, epr = resonance(A_par, A_perp, nu_n)
rf_rev, power_rev, epr_rev = resonance(-A_par, -A_perp, nu_n)
assert np.allclose(np.sort(rf), np.sort(rf_rev), atol=1e-6)
assert np.allclose(epr, epr_rev, atol=1e-6)
first_order = np.array([abs(nu_n + A_par/2), abs(nu_n - A_par/2)])
shift_bound = A_perp**2/(4*(nu_e - abs(nu_n)))
assert np.all(abs(rf - first_order) < 1.01*shift_bound + 1e-6)
for sign_A in (1, -1):
    for sign_n in (1, -1):
        lines, strength, _ = resonance(sign_A*abs(A_par),
                                       sign_A*abs(A_perp), sign_n*abs(nu_n))
        strong_is_higher = lines[np.argmax(strength)] > lines.mean()
        assert strong_is_higher == (sign_A*sign_n > 0)

mT_per_MHz = h*1e6/(g_e*muB)*1e3
fine = const.fine_structure
print(f"Electron g factor (positive convention): {g_e:.4f}")
print(f"Silicon-29 nuclear g factor (input): {g_Si:.4f}")
print(f"Proton g factor: {g_H:.4f}")
print(f"A_iso per unit density, 29Si: {contact_MHz(g_Si, 1):.1f} MHz bohr^3")
print(f"A_iso per unit density, 1H: {contact_MHz(g_H, 1):.1f} MHz bohr^3")
print("-- Cluster Si(SiH3)3, UHF --")
print(f"Si-Si and Si-H bond lengths: {bond_SiSi:.2f}, {bond_SiH:.2f} angstrom")
print(f"Number of basis functions: {nao}")
print(f"<S^2> (pure doublet 0.75): {mf.spin_square()[0]:.4f}")
print(f"Spin population, central Si (Mulliken): {pop[0]:.3f}")
print(f"Spin population, one neighbour Si (Mulliken): {pop[1]:.3f}")
print(f"Spin density at central nucleus: {rho_center:.4f} bohr^-3")
print(f"Same from Laplacian of 1/r: {rho_laplace:.4f} bohr^-3")
print(f"A_iso central 29Si: {A_iso:.1f} MHz = {A_iso*mT_per_MHz:.2f} mT")
print(f"Dipolar part along dangling bond: {T_par:.1f} MHz")
print(f"A_par from contact + dipolar formulas: {A_par:.1f} MHz")
print(f"A_par from Biot-Savart quadrature: {A_par_biot:.1f} MHz")
print(f"A_perp: {A_perp:.1f} MHz")
print(f"Field at nucleus for S along +axis: {B_nucleus:.2f} T")
print(f"Spin density at neighbour Si nucleus: {rho_neighbor:.5f} bohr^-3")
print(f"A_iso neighbour 29Si: {A_neighbor:.2f} MHz")
print("-- Silyl radical SiH3 --")
print(f"Density at Si, UHF: {si_hf:.4f} bohr^-3")
print(f"Density at Si, PBE0: {si_dft:.4f} bohr^-3")
print(f"A_iso 29Si, UHF: {contact_MHz(g_Si, si_hf):.1f} MHz")
print(f"A_iso 29Si, PBE0: {contact_MHz(g_Si, si_dft):.1f} MHz")
print(f"Change UHF to PBE0: {100*(si_dft/si_hf - 1):.1f} %")
print(f"Change from one tighter s function: {100*(si_tight/si_hf - 1):.2f} %")
print(f"Density at H, UHF: {h_hf:.5f} bohr^-3")
print(f"Density at H, PBE0: {h_dft:.5f} bohr^-3")
print(f"A_iso 1H, UHF: {contact_MHz(g_H, h_hf):.1f} MHz")
print(f"A_iso 1H, PBE0: {contact_MHz(g_H, h_dft):.1f} MHz")
print(f"Relativistic scale (Z alpha)^2 for Si: {100*(14*fine)**2:.1f} %")
print("-- Resonance, field along the dangling bond --")
print(f"Field and temperature: {B0:.1f} T, {temperature:.1f} K")
print(f"Electron frequency: {nu_e/1e3:.2f} GHz")
print(f"Signed 29Si Larmor frequency: {nu_n:.2f} MHz")
print(f"EPR lines, computed A: {epr[0]:.2f}, {epr[1]:.2f} MHz")
print(f"EPR lines, reversed A: {epr_rev[0]:.2f}, {epr_rev[1]:.2f} MHz")
print(f"Computed A, rf line of lower manifold: {rf[0]:.2f} MHz")
print(f"Computed A, rf line of upper manifold: {rf[1]:.2f} MHz")
print(f"Reversed A, rf line of lower manifold: {rf_rev[0]:.2f} MHz")
print(f"Reversed A, rf line of upper manifold: {rf_rev[1]:.2f} MHz")
print(f"First-order rf lines: {first_order[0]:.2f}, {first_order[1]:.2f} MHz")
print(f"Second-order shift scale: {shift_bound:.3f} MHz")
boltzmann = np.exp(-h*nu_e*1e6/(kB*temperature))
print(f"Population ratio upper/lower manifold: {boltzmann:.4f}")
print(f"rf power ratio lower/upper, computed A: {power[0]/power[1]:.1f}")
print(f"rf power ratio lower/upper, reversed A: {power_rev[0]/power_rev[1]:.1f}")
print("PASS")
```

Printed output:

```
Electron g factor (positive convention): 2.0023
Silicon-29 nuclear g factor (input): -1.1106
Proton g factor: 5.5857
A_iso per unit density, 29Si: -888.7 MHz bohr^3
A_iso per unit density, 1H: 4469.9 MHz bohr^3
-- Cluster Si(SiH3)3, UHF --
Si-Si and Si-H bond lengths: 2.35, 1.48 angstrom
Number of basis functions: 98
<S^2> (pure doublet 0.75): 0.7588
Spin population, central Si (Mulliken): 1.048
Spin population, one neighbour Si (Mulliken): -0.049
Spin density at central nucleus: 0.5568 bohr^-3
Same from Laplacian of 1/r: 0.5568 bohr^-3
A_iso central 29Si: -494.9 MHz = -17.66 mT
Dipolar part along dangling bond: -153.6 MHz
A_par from contact + dipolar formulas: -648.4 MHz
A_par from Biot-Savart quadrature: -648.4 MHz
A_perp: -418.1 MHz
Field at nucleus for S along +axis: -38.29 T
Spin density at neighbour Si nucleus: -0.01581 bohr^-3
A_iso neighbour 29Si: 14.05 MHz
-- Silyl radical SiH3 --
Density at Si, UHF: 0.6876 bohr^-3
Density at Si, PBE0: 0.5538 bohr^-3
A_iso 29Si, UHF: -611.1 MHz
A_iso 29Si, PBE0: -492.2 MHz
Change UHF to PBE0: -19.5 %
Change from one tighter s function: 0.78 %
Density at H, UHF: 0.00175 bohr^-3
Density at H, PBE0: 0.00429 bohr^-3
A_iso 1H, UHF: 7.8 MHz
A_iso 1H, PBE0: 19.2 MHz
Relativistic scale (Z alpha)^2 for Si: 1.0 %
-- Resonance, field along the dangling bond --
Field and temperature: 3.4 T, 1.5 K
Electron frequency: 95.28 GHz
Signed 29Si Larmor frequency: -28.78 MHz
EPR lines, computed A: 94961.07, 95609.52 MHz
EPR lines, reversed A: 94961.07, 95609.52 MHz
Computed A, rf line of lower manifold: 352.55 MHz
Computed A, rf line of upper manifold: 295.90 MHz
Reversed A, rf line of lower manifold: 295.90 MHz
Reversed A, rf line of upper manifold: 352.55 MHz
First-order rf lines: 353.01, 295.44 MHz
Second-order shift scale: 0.459 MHz
Population ratio upper/lower manifold: 0.0474
rf power ratio lower/upper, computed A: 52.1
rf power ratio lower/upper, reversed A: 8.5
PASS
```
